# Thermal damping of Landau-level oscillations and the effective mass: test program

```python
"""
Result under test: thermal averaging of Landau-level oscillations.
A function of energy with period hbar*w_c (w_c = e*B/m), averaged over the
Fermi-function derivative, has harmonic s multiplied by s*X/sinh(s*X), with
X = 2*pi^2*k*T*m/(hbar*e*B). Amplitudes A
of the first harmonic alone, at T and 2T and the same B, then give the mass:
m = hbar*e*B/(2*pi^2*k*T) * arccosh(A(T)/A(2T)).
Symbols: hw = hbar*w_c, gamma = Lorentzian half-width of a level,
G = density of states / zero-field value, resistance/rho0 = mean of G^2.
Energies are in meV, temperatures in K, fields in T, masses in SI units.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.optimize import brentq, curve_fit
from scipy.special import expit

MEV = 1e-3 * sc.e
K_B = sc.k / MEV
M0 = sc.m_e

# Rough typical inputs for a GaAs quantum well
mass = 0.067 * M0
density_cm2 = 3e11
tau_q = 1e-12
mobility_cm2 = 2e5
g_factor = -0.44
gap = 1500.0
well_width = 20e-9
phonon_mobility_1K_cm2 = 2e7
peak_index = 12.5
temps = np.array([0.5, 1.0, 1.5, 2.0, 2.5, 3.0])

fermi = np.pi * sc.hbar**2 * density_cm2 * 1e4 / mass / MEV
gamma0 = sc.hbar / (2 * tau_q) / MEV
hw_peak = fermi / peak_index
field = mass * hw_peak * MEV / (sc.hbar * sc.e)

# Energy grid in units of kT and the Fermi-derivative weight
x_grid = np.linspace(-40, 40, 8001)
dx = x_grid[1] - x_grid[0]
weight = 1 / (4 * np.cosh(x_grid / 2)**2)


def x_of(T, m=mass, B=field):
    return 2 * np.pi**2 * sc.k * T * m / (sc.hbar * sc.e * B)


def damping(X):
    return X / np.sinh(X)


def thermal_mean(func, mu, T):
    return np.sum(weight * func(mu + K_B * T * x_grid)) * dx


def dos(E, hw, gamma):
    lam = 2 * np.pi * gamma / hw
    return np.sinh(lam) / (np.cosh(lam) + np.cos(2 * np.pi * E / hw))


def resistance(index, hw, T, gamma=gamma0, split=0.0):
    """Thermal mean of G^2 for two spin ladders separated by split."""
    def profile(E):
        return 0.5 * (dos(E + split / 2, hw, gamma)**2
                      + dos(E - split / 2, hw, gamma)**2)
    return thermal_mean(profile, index * hw, T)


def peak_amplitude(T, sweep, reader=resistance, **kw):
    """Half of peak minus mean of the two neighbouring minima."""
    values = []
    for index in (peak_index - 0.5, peak_index, peak_index + 0.5):
        hw = hw_peak if sweep == "gate" else fermi / index
        values.append(reader(index, hw, T, **kw))
    return 0.5 * (values[1] - 0.5 * (values[0] + values[2]))


def mass_from_pair(a_T, a_2T, T):
    scale = sc.hbar * sc.e * field / (2 * np.pi**2 * sc.k * T)
    return scale * np.arccosh(a_T / a_2T)


# Thermal factor: direct quadrature against X/sinh X
factor_quad = np.array([thermal_mean(
    lambda E: np.cos(2 * np.pi * E / hw_peak), 0.0, T) for T in temps])
factor_formula = damping(x_of(temps))
assert np.allclose(factor_quad, factor_formula, rtol=1e-9, atol=1e-12)
x_small, x_large = 0.05, 12.0
for X_try, limit, tol in ((x_small, 1 - x_small**2 / 6, 1e-6),
                          (x_large, 2 * x_large * np.exp(-x_large), 1e-8)):
    T_try = X_try / x_of(1.0)
    value = thermal_mean(
        lambda E: np.cos(2 * np.pi * E / hw_peak), 0.0, T_try)
    assert abs(value - limit) < tol

# Any periodic profile: each harmonic is damped by its own factor
def odd_profile(E):
    phase = 2 * np.pi * E / hw_peak
    return np.exp(0.8 * np.cos(phase) + 0.3 * np.sin(2 * phase))


mus = np.arange(64) * hw_peak / 64
raw = np.fft.fft(odd_profile(mus))
smeared = np.fft.fft([thermal_mean(odd_profile, mu, 1.0) for mu in mus])
for s in (1, 2, 3):
    assert abs(smeared[s] / raw[s] - damping(s * x_of(1.0))) < 1e-8

# Closed density of states against the explicit sum over levels
levels = (np.arange(-20000, 20000) + 0.5) * hw_peak
for E in np.linspace(0, hw_peak, 9):
    direct = hw_peak * np.sum(
        gamma0 / np.pi / ((E - levels)**2 + gamma0**2))
    assert abs(direct - dos(E, hw_peak, gamma0)) < 5e-5


# Harmonic series of the resistance against the energy quadrature
def resistance_series(index, hw, T):
    delta = np.exp(-2 * np.pi * gamma0 / hw)
    extra = 2 * delta**2 / (1 - delta**2)
    s = np.arange(1, 31)
    X = 2 * np.pi**2 * K_B * T / hw
    terms = 2 * (-delta)**s * (s + 1 + extra) * damping(s * X)
    return 1 + extra + np.sum(terms * np.cos(2 * np.pi * s * index))


for T in temps:
    for index in (12.0, 12.2, 12.5, 12.9):
        hw = fermi / index
        assert abs(resistance(index, hw, T)
                   - resistance_series(index, hw, T)) < 1e-9


# Fixed density: counted electrons, in energy units, must equal fermi
def count(mu, hw, T):
    E = np.linspace(0, mu + 40 * K_B * T, 20001)
    occupied = expit((mu - E) / (K_B * T))
    return trapezoid(dos(E, hw, gamma0) * occupied, E)


for index in (12.0, 12.5, 13.0):
    assert abs(count(fermi, fermi / index, 1.0) - fermi) < 1e-6
hw_flank = fermi / 12.25
mu_flank = brentq(lambda mu: count(mu, hw_flank, 1.0) - fermi,
                  fermi - 0.2, fermi + 0.2, xtol=1e-12)
s = np.arange(1, 31)
delta_flank = np.exp(-2 * np.pi * gamma0 / hw_flank)
X_flank = 2 * np.pi**2 * K_B / hw_flank
wave = np.sum((-delta_flank)**s / s * damping(s * X_flank)
              * np.sin(2 * np.pi * s * mu_flank / hw_flank))
assert abs(mu_flank + hw_flank / np.pi * wave - fermi) < 1e-6

# Virtual measurement: mass from a pair and from a fit
amp_field = np.array([peak_amplitude(T, "field") for T in temps])
amp_gate = np.array([peak_amplitude(T, "gate") for T in temps])
m_field = mass_from_pair(amp_field[1], amp_field[3], 1.0)
m_gate = mass_from_pair(amp_gate[1], amp_gate[3], 1.0)
fit, _ = curve_fit(lambda T, a0, mr: a0 * damping(x_of(T, mr * M0)),
                   temps, amp_field, p0=(0.3, 0.08))
m_fit = fit[1] * M0
err_field = m_field / mass - 1
err_gate = m_gate / mass - 1
err_fit = m_fit / mass - 1
assert abs(err_gate) < 1e-3
assert abs(err_gate) < abs(err_field) < 1e-2
assert abs(err_fit) < 1e-2

# Pair formula, its error propagation and the straight-line reading
X1 = x_of(1.0)
ratio = factor_quad[1] / factor_quad[3]
assert abs(mass_from_pair(ratio, 1.0, 1.0) / mass - 1) < 1e-8
error_gain = 1 / (np.tanh(X1) * X1)
step = 1e-4
moved = mass_from_pair(ratio * (1 + step), 1.0, 1.0) / mass - 1
assert abs(moved / step / error_gain - 1) < 1e-3
line_bias = np.log(2 * ratio) / X1 - 1
assert abs(line_bias - np.log(1 + np.exp(-2 * X1)) / X1) < 1e-8

# Nonparabolic band: the thermal factor reads the mass at the Fermi level
confinement = (np.pi * sc.hbar / well_width)**2 / (2 * mass) / MEV
E_total = confinement + fermi
heavier = 2 * E_total / gap
T_test = 2.0
curved = abs(thermal_mean(
    lambda E: np.exp(2j * np.pi * E * (1 + E / gap) / hw_peak),
    E_total, T_test))
expected = damping(x_of(T_test, mass * (1 + heavier)))
assert abs(curved / expected - 1) < 1e-4
assert abs(curved / damping(x_of(T_test)) - 1) > 1e-2

# Zeeman splitting: common factor, mass unchanged
mu_B = sc.physical_constants["Bohr magneton"][0]
zeeman = abs(g_factor) * mu_B * field / MEV
spin_factor = np.cos(np.pi * g_factor * mass / (2 * M0))
amp_spin = [peak_amplitude(T, "gate", split=zeeman) for T in (1.0, 2.0)]
assert abs(amp_spin[1] / amp_gate[3] - spin_factor) < 5e-5
m_spin = mass_from_pair(amp_spin[0], amp_spin[1], 1.0)
assert abs(m_spin / m_gate - 1) < 1e-4

# Model level width with a part linear in temperature: mass read too heavy.
# Phonon rates are linear only above the Bloch-Grueneisen range; at 1-2 K in
# this well they rise faster, so the figure is only an order of magnitude.
rate_slope = sc.e / (mass * phonon_mobility_1K_cm2 * 1e-4)
amp_ph = [peak_amplitude(
    T, "gate", gamma=gamma0 + sc.hbar * rate_slope * T / 2 / MEV)
    for T in (1.0, 2.0)]
phonon_bias = mass_from_pair(amp_ph[0], amp_ph[1], 1.0) / m_gate - 1
phonon_law = sc.hbar * rate_slope / (2 * np.pi * sc.k) / np.tanh(X1)
assert abs(phonon_bias / phonon_law - 1) < 0.05

# Electrons 5 % hotter than the thermometer at the lower temperature
hot = 0.05
amp_hot = peak_amplitude(1.0 + hot, "gate")
hot_bias = mass_from_pair(amp_hot, amp_gate[3], 1.0) / m_gate - 1
hot_law = -hot * (1 / np.tanh(X1) - 1 / X1) / np.tanh(X1)
assert abs(hot_bias / hot_law - 1) < 0.1

# Transport prefactor proportional to energy
tilted = abs(thermal_mean(
    lambda E: E / fermi * np.exp(2j * np.pi * E / hw_peak), fermi, 2.0))
X2 = x_of(2.0)
quadrature = np.pi * K_B * 2.0 / fermi * (1 / np.tanh(X2) - 1 / X2)
tilt_change = tilted / damping(X2) - 1
assert abs(tilt_change - (np.sqrt(1 + quadrature**2) - 1)) < 1e-8

# Levels below the band bottom that the periodic sum wrongly includes
ghost = levels[levels < 0]
ghost_dos = hw_peak * np.sum(
    gamma0 / np.pi / ((fermi - ghost)**2 + gamma0**2))
assert abs(ghost_dos / (gamma0 / (np.pi * fermi)) - 1) < 0.02

delta = np.exp(-2 * np.pi * gamma0 / hw_peak)
mobility_field = mobility_cm2 * 1e-4 * field

print(f"input mass: {mass / M0:.4f} m0")
print(f"sheet density: {density_cm2:.2e} cm^-2")
print(f"quantum lifetime: {tau_q * 1e12:.2f} ps")
print(f"mobility: {mobility_cm2:.2e} cm2/Vs")
print(f"Fermi energy: {fermi:.3f} meV")
print(f"E_F/(hbar w_c) at peak: {peak_index:.1f}")
print(f"field at peak: {field:.4f} T")
print(f"field at minimum above: {field * 12.5 / 12:.4f} T")
print(f"field at minimum below: {field * 12.5 / 13:.4f} T")
print(f"level spacing at peak: {hw_peak:.4f} meV")
print(f"level half-width: {gamma0:.4f} meV")
print(f"w_c tau_q: {np.pi / (-np.log(delta)):.3f}")
print(f"Dingle factor delta: {delta:.4f}")
print(f"4 delta/(1-delta^2): {4 * delta / (1 - delta**2):.4f}")
print(f"kT at 1 K: {K_B:.5f} meV")
print("T (K) | X | X/sinh X | A field sweep | A gate sweep")
for i, T in enumerate(temps):
    print(f"{T:.1f} | {x_of(T):.4f} | {factor_formula[i]:.5f}"
          f" | {amp_field[i]:.5f} | {amp_gate[i]:.5f}")
print(f"A(1K)/A(2K), field sweep: {amp_field[1] / amp_field[3]:.4f}")
print(f"A(1K)/A(2K), gate sweep: {amp_gate[1] / amp_gate[3]:.4f}")
print(f"cosh X at 1 K: {np.cosh(X1):.4f}")
print(f"mass, pair, field sweep: {m_field / M0:.5f} m0")
print(f"  = {m_field:.4e} kg")
print(f"  error: {100 * err_field:.3f} %")
print(f"mass, pair, gate sweep: {m_gate / M0:.5f} m0")
print(f"  error: {100 * err_gate:.3f} %")
print(f"mass, fit, field sweep: {m_fit / M0:.5f} m0")
print(f"  error: {100 * err_fit:.3f} %")
print(f"fitted A0: {fit[0]:.4f}")
print(f"mass error per 1 % ratio error: {error_gain:.3f} %")
print(f"straight-line overestimate: {100 * line_bias:.3f} %")
print(f"mu - E_F on flank, 1 K: {mu_flank - fermi:.5f} meV")
print("Neglected effects (rough inputs)")
print(f"gap: {gap:.0f} meV; well width: {well_width * 1e9:.0f} nm")
print(f"confinement energy, hard walls: {confinement:.2f} meV")
print(f"second subband above first: {3 * confinement:.1f} meV")
print(f"nonparabolic mass increase: {100 * heavier:.2f} %")
print(f"g factor: {g_factor:.2f}; Zeeman: {zeeman:.4f} meV")
print(f"spin amplitude factor: {spin_factor:.5f}")
print(f"phonon mobility at 1 K: {phonon_mobility_1K_cm2:.1e} cm2/Vs")
print(f"phonon mass bias, if rate linear in T: {100 * phonon_bias:.3f} %")
print(f"mass bias, electrons at {1 + hot:.2f} K not 1 K:"
      f" {100 * hot_bias:.2f} %")
print(f"1/(mobility*B)^2: {100 / mobility_field**2:.2f} %")
print(f"prefactor amplitude change, 2 K: {100 * tilt_change:.4f} %")
print(f"spurious DOS from n<0 levels: {100 * ghost_dos:.2f} %")
print(f"exp(-E_F/kT) at 3 K: {np.exp(-fermi / (3 * K_B)):.1e}")
print("verified")
```

Printed output:

```
input mass: 0.0670 m0
sheet density: 3.00e+11 cm^-2
quantum lifetime: 1.00 ps
mobility: 2.00e+05 cm2/Vs
Fermi energy: 10.719 meV
E_F/(hbar w_c) at peak: 12.5
field at peak: 0.4963 T
field at minimum above: 0.5170 T
field at minimum below: 0.4772 T
level spacing at peak: 0.8575 meV
level half-width: 0.3291 meV
w_c tau_q: 1.303
Dingle factor delta: 0.0897
4 delta/(1-delta^2): 0.3617
kT at 1 K: 0.08617 meV
T (K) | X | X/sinh X | A field sweep | A gate sweep
0.5 | 0.9918 | 0.85309 | 0.31075 | 0.31029
1.0 | 1.9836 | 0.55630 | 0.20200 | 0.20137
1.5 | 2.9755 | 0.30443 | 0.11074 | 0.11011
2.0 | 3.9673 | 0.15021 | 0.05478 | 0.05433
2.5 | 4.9591 | 0.06962 | 0.02543 | 0.02518
3.0 | 5.9509 | 0.03099 | 0.01129 | 0.01121
A(1K)/A(2K), field sweep: 3.6875
A(1K)/A(2K), gate sweep: 3.7066
cosh X at 1 K: 3.7034
mass, pair, field sweep: 0.06685 m0
  = 6.0895e-32 kg
  error: -0.225 %
mass, pair, gate sweep: 0.06703 m0
  error: 0.046 %
mass, fit, field sweep: 0.06705 m0
  error: 0.082 %
fitted A0: 0.3641
mass error per 1 % ratio error: 0.524 %
straight-line overestimate: 0.945 %
mu - E_F on flank, 1 K: 0.01485 meV
Neglected effects (rough inputs)
gap: 1500 meV; well width: 20 nm
confinement energy, hard walls: 14.03 meV
second subband above first: 42.1 meV
nonparabolic mass increase: 3.30 %
g factor: -0.44; Zeeman: 0.0126 meV
spin amplitude factor: 0.99893
phonon mobility at 1 K: 2.0e+07 cm2/Vs
phonon mass bias, if rate linear in T: 0.168 %
mass bias, electrons at 1.05 K not 1 K: -2.83 %
1/(mobility*B)^2: 1.02 %
prefactor amplitude change, 2 K: 0.0715 %
spurious DOS from n<0 levels: 0.98 %
exp(-E_F/kT) at 3 K: 9.8e-19
verified
```
